# Rim hoop stress in a thin wafer with a cooler edge: a program that tests the result

```python
# Result under test: a thin, flat, isotropic elastic wafer with a free rim and
# temperature T(r) = T0 - D (r/R)^2 has the rim hoop stress + E alpha D / 2.
# E: Young's modulus, nu: Poisson ratio, alpha: linear expansivity,
# D: fall of temperature from centre to rim, R: radius, h: thickness.
# Tension is positive. Lengths in the plane are scaled by R in the solvers.
import numpy as np
from scipy.constants import g
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import j0, j1

# Rough values for silicon near 1000 C, and round process parameters
E, nu, alpha = 135e9, 0.20, 4.4e-6
D, R, h = 10.0, 0.150, 775e-6
c11, c12, c44 = 150e9, 57e9, 74e9          # cubic stiffnesses, hot
density, diffusivity = 2330.0, 1.0e-5      # kg/m3, m2/s
yield_shear = 2.0e6                        # Pa
ramp = 50.0                                # K/s, cooling
E_slope, alpha_slope = -1e-4, 2e-4         # relative change per K
E_room, alpha_room = 147e9, 2.6e-6
MPa = 1e6

nodes, weights = np.polynomial.legendre.leggauss(20)
rho, w_rho = (nodes + 1) / 2, weights / 2


def strain_basis(x, y, degree=9):
    """Strains (xx, yy, engineering xy) of all monomial displacements."""
    zero, columns = np.zeros_like(x), []
    for i in range(degree + 1):
        for j in range(degree + 1 - i):
            if i + j == 0:
                continue
            dx = i * x**max(i - 1, 0) * y**j
            dy = j * x**i * y**max(j - 1, 0)
            columns.append([dx, zero, dy])     # displacement along x
            columns.append([zero, dy, dx])     # displacement along y
    return np.array(columns).transpose(1, 2, 0)


def relaxed_stress(misfit, compliance, scale=lambda x, y: 1 + 0 * x):
    """Minimize elastic energy of a free disc; return its stress function."""
    angles = 2 * np.pi * np.arange(40) / 40
    x = np.outer(rho, np.cos(angles)).ravel()
    y = np.outer(rho, np.sin(angles)).ravel()
    area = np.repeat(w_rho * rho, 40)
    stiffness = np.linalg.inv(compliance)
    stiffness = (stiffness + stiffness.T) / 2
    root = np.linalg.cholesky(stiffness / stiffness[0, 0]).T
    factor = np.sqrt(area * scale(x, y))
    A = np.einsum('ab,bnm->anm', root, strain_basis(x, y))
    A = (A * factor[None, :, None]).reshape(3 * len(x), -1)
    b = (root @ misfit(x, y) * factor).ravel()
    coeff = np.linalg.lstsq(A, b, rcond=1e-12)[0]

    def stress(xp, yp):
        elastic = strain_basis(xp, yp) @ coeff - misfit(xp, yp)
        return stiffness @ elastic * scale(xp, yp)
    return stress


def thermal(p=2):
    """Thermal misfit strain for a temperature fall D (r/R)^p."""
    def misfit(x, y):
        e = -alpha * D * (x * x + y * y)**(p // 2)
        return np.array([e, e, 0 * e])
    return misfit


def isotropic(poisson):
    return np.array([[1, -poisson, 0], [-poisson, 1, 0],
                     [0, 0, 2 * (1 + poisson)]]) / E


def polar(stress, r, angle):
    """Radial and hoop stress at scaled radius r."""
    c, s = np.cos(angle), np.sin(angle)
    xx, yy, xy = stress(r * c, r * s)
    return (xx * c*c + yy * s*s + 2*xy*s*c, xx * s*s + yy * c*c - 2*xy*s*c)


# Full stress field against direct energy minimization, two Poisson ratios
sigma_rim = E * alpha * D / 2
r_test = np.linspace(0, 1, 21)
for poisson in (nu, 0.4):
    radial, hoop = polar(relaxed_stress(thermal(), isotropic(poisson)),
                         r_test, 0.7 + 0 * r_test)
    assert np.allclose(radial, -sigma_rim / 2 * (1 - r_test**2),
                       atol=1e-6 * sigma_rim)
    assert np.allclose(hoop, -sigma_rim / 2 * (1 - 3 * r_test**2),
                       atol=1e-6 * sigma_rim)
    if poisson == nu:
        computed_rim, computed_centre = hoop[-1], hoop[0]
        hoop_zero = brentq(lambda r: polar(
            relaxed_stress(thermal(), isotropic(nu)),
            np.array([r]), np.array([0.7]))[1][0], 0.3, 0.9)
assert abs(hoop_zero - 1 / np.sqrt(3)) < 1e-6

# Other profiles
one, rim_angle = np.array([1.0]), np.array([0.3])
profile_stress = {}
for p in (2, 4, 8):
    value = polar(relaxed_stress(thermal(p), isotropic(nu)),
                  one, rim_angle)[1][0]
    assert abs(value / (E * alpha * D * p / (p + 2)) - 1) < 1e-6
    profile_stress[p] = value

# Cubic (001) wafer, x and y along the cube axes
S3 = np.linalg.inv(np.array([[c11, c12, c12], [c12, c11, c12],
                             [c12, c12, c11]]))
s11, s12, s44 = S3[0, 0], S3[0, 1], 1 / c44
cubic = np.array([[s11, s12, 0], [s12, s11, 0], [0, 0, s44]])
turn = np.linspace(0, 2 * np.pi, 144, endpoint=False)
co, si = np.cos(turn), np.sin(turn)
inverse_E = s11 * (co**4 + si**4) + (2 * s12 + s44) * co**2 * si**2
E_mean = 1 / inverse_E.mean()
cubic_stress = relaxed_stress(thermal(), cubic)
cubic_hoop = polar(cubic_stress, 1 + 0 * turn, turn)[1]
assert np.allclose(cubic_hoop, E_mean * alpha * D / 2, rtol=1e-6)

# Resolved shear on the twelve {111}<110> systems over the whole wafer
systems = []
for n in ([1, 1, 1], [-1, 1, 1], [1, -1, 1], [1, 1, -1]):
    for b in ([1, 1, 0], [1, -1, 0], [1, 0, 1], [1, 0, -1],
              [0, 1, 1], [0, 1, -1]):
        if np.dot(n, b) == 0:
            systems.append((np.array(n) / 3**0.5, np.array(b) / 2**0.5))
assert len(systems) == 12
radii = np.linspace(0, 1, 41)
rr, tt = [a.ravel() for a in np.meshgrid(radii, turn, indexing='ij')]
xx, yy, xy = cubic_stress(rr * np.cos(tt), rr * np.sin(tt))
shear = np.max([abs(n[0]*b[0]*xx + n[1]*b[1]*yy + (n[0]*b[1] + n[1]*b[0])*xy)
                for n, b in systems], axis=0)
worst = np.argmax(shear)
assert rr[worst] == 1.0
schmid = shear[worst] / cubic_hoop.mean()
assert abs(schmid - (1 + np.sqrt(2)) / (2 * np.sqrt(6))) < 1e-5
tau = schmid * sigma_rim
D_slip = D * yield_shear / tau

# Variation of E and alpha with temperature across the wafer


def varying_misfit(x, y):
    fall = -D * (x * x + y * y)
    e = alpha * (fall + alpha_slope * fall**2 / 2)
    return np.array([e, e, 0 * e])


varying = polar(relaxed_stress(
    varying_misfit, isotropic(nu),
    lambda x, y: 1 - E_slope * D * (x * x + y * y)), one, rim_angle)[1][0]
assert abs(varying / sigma_rim - 1) < 0.01


# Plate bending and buckling, deflection f(r) cos(n angle)
def plate_matrices(n, radial_force, hoop_force, terms=6):
    first = 1 if n < 2 else 0                  # leave out rigid motions
    powers = n + 2 * np.arange(first, first + terms)
    f = rho[None, :]**powers[:, None]
    slope = powers[:, None] * f / rho
    kr = (powers * (powers - 1))[:, None] * f / rho**2
    kt = slope / rho - n**2 * f / rho**2
    kx = n * (slope / rho - f / rho**2)
    m = w_rho * rho
    mixed = (kr * m) @ kt.T
    K = ((kr + kt) * m) @ (kr + kt).T - (1 - nu) * (
        mixed + mixed.T - 2 * (kx * m) @ kx.T)
    G = (slope * m * radial_force) @ slope.T \
        + n**2 * (f / rho * m * hoop_force) @ (f / rho).T
    return (K + K.T) / 2, (G + G.T) / 2


def critical_load(n, radial_force, hoop_force, terms=6):
    K, G = plate_matrices(n, radial_force, hoop_force, terms)
    top = eigh(-G, K, eigvals_only=True)[-1]
    return 1 / top if top > 0 else np.inf


uniform = -np.ones_like(rho)
bessel_root = brentq(lambda x: x * j0(x) - (1 - nu) * j1(x), 0.5, 2.4)
assert abs(critical_load(0, uniform, uniform) / bessel_root**2 - 1) < 1e-6

Nr, Nt = -(1 - rho**2), -(1 - 3 * rho**2)      # in units of E alpha D h / 4
loads = [critical_load(n, Nr, Nt) for n in range(5)]
assert np.argmin(loads) == 0
assert abs(critical_load(0, Nr, Nt, 5) / loads[0] - 1) < 1e-5
rigidity = E * h**3 / (12 * (1 - nu**2))
D_buckle = 4 * loads[0] * rigidity / (R**2 * E * h * alpha)
D_bound = 4 * (h / R)**2 / ((1 - nu) * alpha)
one_term = critical_load(0, Nr, Nt, 1) * 4 * rigidity / (R**2 * E * h * alpha)
assert abs(one_term / D_bound - 1) < 1e-9 and D_buckle <= D_bound
assert D < D_buckle

# Own weight on an edge ring, without and with the thermal membrane forces
K, G = plate_matrices(0, Nr, Nt)
k2 = 2 * np.arange(1, 7)
pressure = density * g * h


def sag_and_stress(fall):
    membrane = E * alpha * fall * h / 4
    a = np.linalg.solve(rigidity * K / R**2 + membrane * G,
                        pressure * R**2 * (1 / (k2 + 2) - 0.5))
    moment = -rigidity / R**2 * np.sum(a * k2 * (1 + nu * (k2 - 1)))
    return -a.sum(), 6 * moment / h**2


sag_cold, weight_cold = sag_and_stress(0.0)
sag_hot, weight_hot = sag_and_stress(D)
assert abs(weight_cold / (0.75 * (1 - nu) * pressure * R**2 / h**2) - 1) < 1e-6
assert abs(sag_hot / (sag_cold / (1 - D / D_buckle)) - 1) < 0.03


# Membrane relief by a parabolic sag of the computed depth
def sagged_misfit(x, y):
    q = 2 * (sag_hot / R)**2
    return thermal()(x, y) - q * np.array([x * x, y * y, 2 * x * y])


sagged = polar(relaxed_stress(sagged_misfit, isotropic(nu)),
               one, rim_angle)[1][0]
relief = sag_hot**2 / (alpha * D * R**2)
assert abs(sagged / (sigma_rim * (1 - relief)) - 1) < 1e-6

# Cooling ramp, both faces losing heat equally: T(z) = -ramp z^2/(2 diffusivity)
z = nodes * h / 2
T_z = -ramp * z**2 / (2 * diffusivity)
face_difference = np.sum(weights * T_z) / 2 + ramp * h**2 / (8 * diffusivity)
assert abs(face_difference / (ramp * h**2 / (12 * diffusivity)) - 1) < 1e-9
face_stress = E * alpha * face_difference / (1 - nu)


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUTS (material values rough)")
show("Young's modulus", E / 1e9, "GPa", 0)
show("Poisson ratio", nu, "", 2)
show("expansivity", alpha * 1e6, "1e-6/K", 1)
show("temperature fall D", D, "K", 1)
show("wafer radius", R * 1e3, "mm", 0)
show("wafer thickness", h * 1e6, "um", 0)
show("cubic stiffness c11", c11 / 1e9, "GPa", 0)
show("cubic stiffness c12", c12 / 1e9, "GPa", 0)
show("cubic stiffness c44", c44 / 1e9, "GPa", 0)
show("yield shear stress", yield_shear / MPa, "MPa", 1)
show("density", density, "kg/m3", 0)
show("thermal diffusivity", diffusivity * 1e4, "cm2/s", 2)
show("cooling ramp", ramp, "K/s", 0)
show("relative slope of E", E_slope * 1e4, "1e-4/K", 1)
show("relative slope of alpha", alpha_slope * 1e4, "1e-4/K", 1)
show("room-temperature E", E_room / 1e9, "GPa", 0)
show("room-temperature alpha", alpha_room * 1e6, "1e-6/K", 1)
print("STRESS")
show("rim hoop stress, formula", sigma_rim / MPa, "MPa")
show("rim hoop stress, energy minimum", computed_rim / MPa, "MPa")
show("centre stress, energy minimum", computed_centre / MPa, "MPa")
show("radius of zero hoop stress", hoop_zero * R * 1e3, "mm", 1)
show("largest resolved shear / rim stress", schmid, "", 4)
show("largest resolved shear stress, weight neglected", tau / MPa, "MPa")
show("D at which slip begins, weight neglected", D_slip, "K", 1)
print("NEGLECTED EFFECTS")
show("rim stress, profile power 4", profile_stress[4] / MPa, "MPa")
show("rim stress, profile power 8", profile_stress[8] / MPa, "MPa")
show("smallest in-plane E", 1 / inverse_E.max() / 1e9, "GPa", 1)
show("largest in-plane E", 1 / inverse_E.min() / 1e9, "GPa", 1)
show("E from mean of 1/E", E_mean / 1e9, "GPa", 1)
show("rim stress, cubic wafer", cubic_hoop.mean() / MPa, "MPa")
show("change by varying E, alpha from centre values", 100 * (varying / sigma_rim - 1), "%", 3)
show("rim stress with room-temperature values",
     E_room * alpha_room * D / 2 / MPa, "MPa")
show("buckling D, one-term bound", D_bound, "K", 1)
show("buckling D, Ritz", D_buckle, "K", 1)
show("sag by weight, D = 0", sag_cold * 1e6, "um", 0)
show("sag by weight, with D", sag_hot * 1e6, "um", 0)
show("rim bending stress by weight, D = 0", weight_cold / MPa, "MPa")
show("rim bending stress by weight, with D", weight_hot / MPa, "MPa")
show("membrane stress relief by sag", 100 * (1 - sagged / sigma_rim), "%", 2)
show("mean-to-face temperature difference in ramp", face_difference, "K")
show("face stress in ramp, away from rim", face_stress / MPa, "MPa")
print("all tests passed")
```

Printed output:

```
INPUTS (material values rough)
Young's modulus: 135 GPa
Poisson ratio: 0.20
expansivity: 4.4 1e-6/K
temperature fall D: 10.0 K
wafer radius: 150 mm
wafer thickness: 775 um
cubic stiffness c11: 150 GPa
cubic stiffness c12: 57 GPa
cubic stiffness c44: 74 GPa
yield shear stress: 2.0 MPa
density: 2330 kg/m3
thermal diffusivity: 0.10 cm2/s
cooling ramp: 50 K/s
relative slope of E: -1.0 1e-4/K
relative slope of alpha: 2.0 1e-4/K
room-temperature E: 147 GPa
room-temperature alpha: 2.6 1e-6/K
STRESS
rim hoop stress, formula: 2.970 MPa
rim hoop stress, energy minimum: 2.970 MPa
centre stress, energy minimum: -1.485 MPa
radius of zero hoop stress: 86.6 mm
largest resolved shear / rim stress: 0.4928
largest resolved shear stress, weight neglected: 1.464 MPa
D at which slip begins, weight neglected: 13.7 K
NEGLECTED EFFECTS
rim stress, profile power 4: 3.960 MPa
rim stress, profile power 8: 4.752 MPa
smallest in-plane E: 118.6 GPa
largest in-plane E: 155.4 GPa
E from mean of 1/E: 134.6 GPa
rim stress, cubic wafer: 2.960 MPa
change by varying E, alpha from centre values: -0.040 %
rim stress with room-temperature values: 1.911 MPa
buckling D, one-term bound: 30.3 K
buckling D, Ritz: 19.7 K
sag by weight, D = 0: 111 um
sag by weight, with D: 226 um
rim bending stress by weight, D = 0: 0.398 MPa
rim bending stress by weight, with D: 0.740 MPa
membrane stress relief by sag: 5.14 %
mean-to-face temperature difference in ramp: 0.250 K
face stress in ramp, away from rim: 0.186 MPa
all tests passed
```
